# WKB barrier actions by a sine substitution: verification in Python

```python
"""
Result under test: the WKB action S = integral of kappa(x) dx between simple
turning points x1 < x2, kappa = sqrt(2 m (V - E)) / hbar, is obtained with
geometric convergence by the trapezoidal rule in theta if V is analytic on
[x1, x2], turning points included, where
x = c + h sin(theta), c = (x1 + x2)/2, h = (x2 - x1)/2.
The trapezoidal rule in x itself has an error of order step**(3/2).
Lengths are in nm, energies in eV, masses in electron masses.
Contact barrier: V = bending (1 - x/W)^2 - a/x, metal surface at x = 0,
W = depletion width, a/x = image-force lowering, E from the bulk band edge.
rho = size of the ellipse with foci x1, x2 through the nearest singularity
of kappa other than the turning points x1, x2 themselves.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import beta

HBAR2_2M0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
ZETA = float(mp.zeta(mp.mpf(-1) / 2))


def sine_nodes(x1, x2, n):
    theta = -np.pi / 2 + np.arange(1, n) * np.pi / n
    c, h = (x1 + x2) / 2, (x2 - x1) / 2
    return c + h * np.sin(theta), np.pi / n * h * np.cos(theta)


def sine_rule(kappa, x1, x2, n):
    x, weight = sine_nodes(x1, x2, n)
    return float(np.sum(weight * kappa(x)))


def plain_rule(kappa, x1, x2, n):
    # kappa vanishes at both turning points, so only interior nodes count
    x = x1 + (x2 - x1) * np.arange(1, n) / n
    return float(np.sum(kappa(x)) * (x2 - x1) / n)


def ellipse_size(t):
    root = np.sqrt(complex(t)**2 - 1)
    return max(abs(t + root), abs(t - root))


# ---- polynomial exactness, and its first failure ----
for power in (5, 6):
    exact = 2.0**(power + 2) * beta(1.5, power + 1.5)
    value = sine_rule(lambda t: np.sqrt(1 - t*t) * (1 + t)**power, -1, 1, 4)
    expected_error = 0.0 if power == 5 else -np.pi / 128
    assert abs(value - exact - expected_error) < 1e-12
# parabolic barrier: area of a half disc, two intervals suffice
assert abs(sine_rule(lambda t: np.sqrt(1 - t*t), -1, 1, 2) - np.pi/2) < 1e-14

# ---- sech^2 barrier with a closed-form action ----
mass = 0.33
k2 = mass / HBAR2_2M0                                   # 2m/hbar^2
height, length = 1.0, 0.5
sech_results = []
for energy in (0.2, 0.6):
    end = length * np.arccosh(np.sqrt(height / energy))
    exact = np.pi * length * np.sqrt(k2) * (np.sqrt(height) - np.sqrt(energy))

    def kappa_sech(x, energy=energy):
        return np.sqrt(k2 * (height / np.cosh(x / length)**2 - energy))

    errors = [abs(sine_rule(kappa_sech, -end, end, n) - exact) for n in (4, 8)]
    measured_rho = (errors[0] / errors[1])**(1 / 8)
    pole_rho = ellipse_size(1j * np.pi * length / (2 * end))
    assert abs(np.log(measured_rho) / np.log(pole_rho) - 1) < 0.01
    assert abs(sine_rule(kappa_sech, -end, end, 40) - exact) < 1e-12
    slope = 2*height/length * np.tanh(end/length) / np.cosh(end/length)**2
    step = 2 * end / 4096
    plain_error = plain_rule(kappa_sech, -end, end, 4096) - exact
    law = ZETA * 2 * np.sqrt(k2 * slope) * step**1.5
    assert abs(plain_error / law - 1) < 0.01
    sech_results.append((energy, exact, errors, measured_rho, pole_rho))

# ---- contact barrier ----
bending, doping, eps_r, energy = 1.0, 1e19, 9.7, 0.30   # doping in cm^-3
gap, eps_fast, heavy_mass, light_mass = 3.2, 6.5, 0.6, 0.3


def depletion_width(bend, donors):
    return np.sqrt(2*eps_r*sc.epsilon_0*bend / (sc.e*donors*1e6)) * 1e9


def image_strength(eps):
    return sc.e / (16 * np.pi * sc.epsilon_0 * eps) * 1e9


def build(E, bend=bending, donors=doping, eps=eps_r, m=mass, e_gap=np.inf):
    W, a = depletion_width(bend, donors), image_strength(eps)
    roots = np.roots([bend / W**2, -2 * bend / W, bend - E, -a])
    assert np.max(np.abs(np.imag(roots))) < 1e-12
    x1, x2, x3 = np.sort(np.real(roots))

    def kappa(x):
        depth = bend * (1 - x / W)**2 - a / x - E
        return np.sqrt(m / HBAR2_2M0 * depth * (1 - depth / e_gap))
    return kappa, x1, x2, x3


def action(E, n=200, **options):
    kappa, x1, x2, _ = build(E, **options)
    return sine_rule(kappa, x1, x2, n)


W, a = depletion_width(bending, doping), image_strength(eps_r)
kappa, x1, x2, x3 = build(energy)
half = (x2 - x1) / 2


def potential(x):
    return bending * (1 - x / W)**2 - a / x


# reference: high-precision quadrature directly in x
with mp.workdps(30):
    b_, W_, a_, E_, k_ = map(mp.mpf, map(float, (bending, W, a, energy, k2)))
    roots = mp.polyroots([b_/W_**2, -2*b_/W_, b_ - E_, -a_],
                         maxsteps=200, extraprec=100)
    r1, r2, r3 = sorted(mp.re(r) for r in roots)
    reference = float(mp.quad(
        lambda x: mp.re(mp.sqrt(k_ * (b_*(1 - x/W_)**2 - a_/x - E_))),
        [r1, 4 * r1, 20 * r1, r2]))
S = action(energy)
assert abs(S - reference) < 1e-11

# geometric rate set by the image singularity at x = 0
rho = (np.sqrt(x2) + np.sqrt(x1)) / (np.sqrt(x2) - np.sqrt(x1))
assert abs(rho - ellipse_size(-(x1 + x2) / (x2 - x1))) < 1e-10
rho_third = ellipse_size((x3 - (x1 + x2) / 2) / half)
err24, err48 = (abs(sine_rule(kappa, x1, x2, n) - reference) for n in (24, 48))
log_law = -48 * np.log(rho) - 0.5 * np.log(2)
assert abs(np.log(err48 / err24) / log_law - 1) < 0.02

# three-halves law of the plain rule, exponent and coefficient


def field_slope(x):
    return -2 * bending / W * (1 - x / W) + a / x**2


alpha1, alpha2 = (np.sqrt(k2 * abs(field_slope(x))) for x in (x1, x2))
plain_fine = [plain_rule(kappa, x1, x2, n) - reference for n in (8192, 16384)]
exponent = np.log2(plain_fine[0] / plain_fine[1])
coefficient = ZETA * (alpha1 + alpha2)
assert abs(exponent - 1.5) < 0.01
assert abs(plain_fine[1] / (coefficient*((x2-x1)/16384)**1.5) - 1) < 0.01
plain_needed = (x2 - x1) / (1e-10 / abs(coefficient))**(2 / 3)

# sensitivity to an error in the inner turning point
for shift in (1e-6, -1e-6):
    change = (sine_rule(kappa, x1 + shift, x2, 64)
              - sine_rule(kappa, x1, x2, 64))
    law = -np.pi / 128 * alpha1 * np.sqrt(half / 2) * shift
    assert abs(change / law - 1) < 0.01
    if shift > 0:
        shift_change = change

# abrupt edge (no image force): the rate drops to 1/N^2
ratio = energy / bending
x2_abrupt = W * (1 - np.sqrt(ratio))
S_abrupt = W * np.sqrt(k2 * bending) / 2 * (
    np.sqrt(1 - ratio) - ratio * np.arccosh(1 / np.sqrt(ratio)))


def kappa_abrupt(x):
    return np.sqrt(k2 * (bending * (1 - x / W)**2 - energy))


abrupt_error = sine_rule(kappa_abrupt, 0.0, x2_abrupt, 64) - S_abrupt
law = -(np.pi / 64)**2 / 12 * x2_abrupt / 2 * kappa_abrupt(0.0)
assert abs(abrupt_error / law - 1) < 0.01

# intervals needed at several energies
needed = []
for E in (0.1, 0.3, 0.6):
    kap, p1, p2, p3 = build(E)
    pole = ellipse_size(-(p1 + p2) / (p2 - p1))
    assert pole < ellipse_size((2 * p3 - p1 - p2) / (p2 - p1))
    target = sine_rule(kap, p1, p2, 400)
    n = 2
    while abs(sine_rule(kap, p1, p2, n) - target) > 1e-10:
        n += 1
    needed.append((E, pole, n))
assert needed[0][2] > needed[1][2] > needed[2][2]

# ---- sizes of neglected effects ----


def transmission(V, left, right, E):
    q_left, q_right = (np.sqrt(k2 * (E - V(x))) for x in (left, right))
    run = solve_ivp(lambda x, y: [y[1], k2 * (V(x) - E) * y[0]],
                    (right, left), [1.0 + 0j, 1j * q_right],
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert run.success
    psi, dpsi = run.y[:, -1]
    incident = (psi + dpsi / (1j * q_left)) / 2
    return q_right / (q_left * abs(incident)**2)


# wave-equation solver checked on the sech^2 barrier
wave = np.sinh(np.pi * np.sqrt(k2 * 0.2) * length)**2
closed = wave / (wave + np.cosh(
    np.pi / 2 * np.sqrt(4 * k2 * height * length**2 - 1))**2)
solved = transmission(lambda x: height / np.cosh(x / length)**2,
                      -15 * length, 15 * length, 0.2)
assert abs(solved / closed - 1) < 1e-5

prefactors = []
for floor in (5.0, 10.0):
    cut = brentq(lambda x: potential(x) + floor, 1e-4, 0.1)
    T = transmission(potential, cut, W, energy)
    prefactors.append((floor, T, np.log(T) + 2 * S))
    assert abs(prefactors[-1][2]) < 2

top = -minimize_scalar(lambda x: -potential(x), bounds=(0.05, 3),
                       method="bounded").fun
kT = sc.k * 300 / sc.e
peaks = []
for temperature in (300, 500):
    thermal = sc.k * temperature / sc.e
    best = minimize_scalar(lambda E: E / thermal + 2 * action(E),
                           bounds=(0.02, 0.9 * top), method="bounded")
    peaks.append((temperature, best.x))
dos_mass = (mass * heavy_mass * light_mass)**(1 / 3)
band_states = 6 * (dos_mass * sc.m_e * sc.k * 300
                   / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
assert bending < gap

# ---- printed numbers ----
print(f"band bending {bending:.2f} eV, energy {energy:.2f} eV")
print(f"donors {doping:.1e} cm^-3, permittivity {eps_r}, mass {mass} m0")
print(f"2m/hbar^2 = {k2:.4f} 1/(eV nm^2)")
print(f"depletion width W = {W:.4f} nm, image a = {a:.5f} eV nm")
print(f"barrier top {top:.4f} eV")
print(f"turning points x1 {x1:.6f}, x2 {x2:.6f}, third root {x3:.4f} nm")
print("four-interval rule: x (nm), kappa (1/nm), weight (nm)")
for x, w in zip(*sine_nodes(x1, x2, 4)):
    print(f"  {x:.5f}  {kappa(x):.5f}  {w:.5f}")
print(f"four-interval S = {sine_rule(kappa, x1, x2, 4):.5f}")
print(f"reference S = {reference:.12f}")
print(f"2S = {2*S:.4f}, exp(-2S) = {np.exp(-2*S):.3e}")
print(f"rho from x=0: {rho:.4f}, from third root: {rho_third:.3f}")
print("N, |error| sine rule, |error| plain rule (in S)")
for n in (8, 16, 32, 64):
    e_sine = abs(sine_rule(kappa, x1, x2, n) - reference)
    e_plain = abs(plain_rule(kappa, x1, x2, n) - reference)
    print(f"  {n:3d}  {e_sine:.2e}  {e_plain:.2e}")
print(f"sine error ratio N=48 to N=24: {err48/err24:.3e}")
print(f"  predicted ratio: {np.exp(log_law):.3e}")
print(f"plain rule N=16384: |error| {abs(plain_fine[1]):.2e}")
print(f"plain exponent {exponent:.4f}, zeta(-1/2) = {ZETA:.6f}")
print(f"alpha1 {alpha1:.4f}, alpha2 {alpha2:.4f} nm^(-3/2)")
print(f"plain intervals for 1e-10, from its law: {plain_needed:.1e}")
for E, pole, n in needed:
    print(f"E {E:.1f} eV: rho {pole:.4f}, sine N for 1e-10: {n}")
print(f"x1 moved by +1e-6 nm, N=64: S changes {shift_change:.2e}")
print(f"no image force: 2S = {2*S_abrupt:.4f}")
print(f"  sine rule error in S at N=64: {abrupt_error:.2e}")
for E, exact, errs, got, pole in sech_results:
    print(f"sech^2 barrier (1 eV, 0.5 nm), E {E} eV: S {exact:.6f}")
    print(f"  |error| N=4 {errs[0]:.2e}, N=8 {errs[1]:.2e}")
    print(f"  rho measured {got:.4f}, from pole {pole:.4f}")
print(f"2S, mass {heavy_mass} m0: {2*action(energy, m=heavy_mass):.3f}")
print(f"2S, image permittivity {eps_fast}: "
      f"{2*action(energy, eps=eps_fast):.3f}")
print(f"2S, two-band, gap {gap} eV: {2*action(energy, e_gap=gap):.3f}")
print(f"2S, mobile carriers at 300 K: "
      f"{2*action(energy - kT, bend=bending - kT):.3f}")
print(f"2S, donors halved {2*action(energy, donors=doping/2):.3f}, "
      f"doubled {2*action(energy, donors=doping*2):.3f}")
print(f"donors in barrier-sized cube: {doping*1e-21*(x2-x1)**3:.2f}")
print(f"donors / band density of states, 300 K: {doping/band_states:.2f}")
for floor, T, shift in prefactors:
    print(f"metal floor -{floor:.0f} eV: T {T:.3e}, ln T + 2S {shift:.3f}")
for temperature, peak in peaks:
    print(f"peak tunnelling energy at {temperature} K: {peak:.3f} eV")
print(f"depletion field at metal {20*bending/W:.3f} MV/cm")
print("all tests passed")
```

It prints:

```
band bending 1.00 eV, energy 0.30 eV
donors 1.0e+19 cm^-3, permittivity 9.7, mass 0.33 m0
2m/hbar^2 = 8.6615 1/(eV nm^2)
depletion width W = 10.3543 nm, image a = 0.03711 eV nm
barrier top 0.8325 eV
turning points x1 0.053815, x2 4.607376, third root 16.0474 nm
four-interval rule: x (nm), kappa (1/nm), weight (nm)
  0.72067  2.11027  1.26443
  2.33060  1.56996  1.78818
  3.94052  0.80208  1.26443
four-interval S = 6.48986
reference S = 6.654463351168
2S = 13.3089, exp(-2S) = 1.660e-06
rho from x=0: 1.2423, from third root: 11.966
N, |error| sine rule, |error| plain rule (in S)
    8  1.46e-02  6.20e-01
   16  2.75e-04  2.64e-01
   32  1.76e-07  1.07e-01
   64  1.14e-13  4.12e-02
sine error ratio N=48 to N=24: 2.028e-05
  predicted ratio: 2.118e-05
plain rule N=16384: |error| 1.10e-05
plain exponent 1.4996, zeta(-1/2) = -0.207886
alpha1 10.4562, alpha2 0.9557 nm^(-3/2)
plain intervals for 1e-10, from its law: 3.8e+07
E 0.1 eV: rho 1.1671, sine N for 1e-10: 68
E 0.3 eV: rho 1.2423, sine N for 1e-10: 49
E 0.6 eV: rho 1.5292, sine N for 1e-10: 26
x1 moved by +1e-6 nm, N=64: S changes -2.74e-07
no image force: 2S = 14.4344
  sine rule error in S at N=64: -1.16e-03
sech^2 barrier (1 eV, 0.5 nm), E 0.2 eV: S 2.555481
  |error| N=4 9.84e-03, N=8 5.24e-06
  rho measured 2.5657, from pole 2.5659
sech^2 barrier (1 eV, 0.5 nm), E 0.6 eV: S 1.042019
  |error| N=4 1.23e-04, N=8 8.13e-10
  rho measured 4.4390, from pole 4.4393
2S, mass 0.6 m0: 17.946
2S, image permittivity 6.5: 12.831
2S, two-band, gap 3.2 eV: 12.575
2S, mobile carriers at 300 K: 13.608
2S, donors halved 19.243, doubled 9.126
donors in barrier-sized cube: 0.94
donors / band density of states, 300 K: 0.55
metal floor -5 eV: T 1.538e-06, ln T + 2S -0.076
metal floor -10 eV: T 1.122e-06, ln T + 2S -0.391
peak tunnelling energy at 300 K: 0.274 eV
peak tunnelling energy at 500 K: 0.602 eV
depletion field at metal 1.932 MV/cm
all tests passed
```
